# Crossover temperature to deep tunnelling at a hydrogen saddle

## The problem

A calculation of a hydrogen hop finds a saddle point with one imaginary frequency, reported as $1000\ \mathrm{cm^{-1}}$. Below what temperature does hydrogen cross mainly by tunnelling deep under the barrier, rather than near its top?

Let $x$ be the displacement along the unstable mode, $m$ its mass and $V_0$ the barrier height above the reactant level. Near the saddle

$$V(x)\simeq V_0-\tfrac12 m\omega_b^2x^2 .$$

The mass-weighted Hessian has the eigenvalue $-\omega_b^2$, whose square root is $i\omega_b$. The reported wavenumber is $\tilde\nu=\omega_b/(2\pi c)$. Motion takes place on one electronic surface, and the reactants are in thermal equilibrium.

## A tempting solution

Quantum effects should take over when the quantum of the mode exceeds the thermal energy. The quantum is

$$\hbar\omega_b=hc\tilde\nu=0.1240\ \mathrm{eV}.$$

Setting $k_BT=\hbar\omega_b$ gives $T\approx1439$ K. Hydrogen would then tunnel deeply at every temperature at which a silicon device works.

## Where it fails

For a bound oscillator, $\hbar\omega$ is the spacing of energy levels, and comparing it with $k_BT$ tells whether excited levels are populated. An inverted parabola has no bound levels, so $\hbar\omega_b$ is not a spacing here. The comparison gives a scale but cannot fix a numerical factor.

The question concerns the energy at which particles cross. Lowering that energy makes particles more numerous, through the Boltzmann factor, but makes each less likely to get through. The crossover lies where these two effects balance.

## The right solution

**Weight of each energy.** The thermal flux through a one-dimensional barrier is

$$\int_0^\infty\frac{dp}{2\pi\hbar}\,\frac pm\,e^{-E/k_BT}P(E)=\int_0^\infty\frac{dE}{2\pi\hbar}\,e^{-E/k_BT}P(E),$$

because $dE=(p/m)\,dp$. Here $P(E)$ is the transmission probability. Under the barrier the wave amplitude decays at the rate $\sqrt{2m(V-E)}/\hbar$ per unit length. Squaring the amplitude gives, to leading semiclassical order,

$$P(E)\simeq e^{-W(E)/\hbar},\qquad W(E)=2\int_{-x_t}^{x_t}\sqrt{2m\,[V(x)-E]}\;dx,$$

where $\pm x_t$ are the turning points.

For the parabola, $V_0-E=\tfrac12m\omega_b^2x_t^2$, so the integrand is $m\omega_b\sqrt{x_t^2-x^2}$. The area under this half circle is $\pi x_t^2/2$. Therefore

$$W=2m\omega_b\,\frac{\pi x_t^2}{2}=\pi m\omega_b\,\frac{2(V_0-E)}{m\omega_b^2}=\frac{2\pi(V_0-E)}{\omega_b}.$$

This is the source of the $2\pi$ that the tempting solution lacks. The logarithm of the weight has the slope

$$\frac{d}{dE}\left[-\frac{E}{k_BT}-\frac{2\pi(V_0-E)}{\hbar\omega_b}\right]=-\frac1{k_BT}+\frac{2\pi}{\hbar\omega_b}.$$

When $T$ is high the slope is positive, and the weight grows towards the top. When $T$ is low it is negative, and lower energies win. The sign changes at

$$\boxed{T_c=\frac{\hbar\omega_b}{2\pi k_B}=\frac{hc\tilde\nu}{2\pi k_B}}$$

Numerically, $k_BT_c=0.1240\ \mathrm{eV}/2\pi=0.01973\ \mathrm{eV}$, so

$$T_c=228.99\ \mathrm K\approx229\ \mathrm K .$$

**The same temperature from thermal paths.** In the path-integral form of the partition function, each path is periodic in imaginary time $\tau$ with period $\hbar/k_BT$, and has the weight $e^{-S/\hbar}$ with

$$S=\int_0^{\hbar/k_BT}\left[\tfrac12m\dot x^2+V(x)\right]d\tau .$$

One stationary path rests on the saddle. Expand its neighbours as

$$x(\tau)=c_0+\sum_{n\ge1}(a_n\cos\nu_n\tau+b_n\sin\nu_n\tau),\qquad \nu_n=\frac{2\pi nk_BT}{\hbar}.$$

Cross terms integrate to zero over the period, and the mean of each squared sine or cosine is one half. Hence

$$S=\frac{\hbar}{k_BT}\left[V_0-\tfrac12m\omega_b^2c_0^2+\tfrac m4\sum_{n\ge1}(\nu_n^2-\omega_b^2)(a_n^2+b_n^2)\right].$$

The coefficient of $c_0^2$ is negative at every temperature: it describes sliding off the saddle. The terms with $n=1$ are the first of the others to change sign on cooling, when $\nu_1=\omega_b$. This again gives $T=T_c$. Below it, the resting path lowers its action by stretching across the barrier. Stable modes perpendicular to $x$ contribute $\nu_n^2+\omega_j^2>0$ and do not alter the condition.

As a numerical test, the closed path was replaced by 128 points joined by springs and its Hessian was diagonalized. The eigenvalue changed sign at 229.01 K. With $N$ points, $\nu_1$ is replaced by $(2Nk_BT/\hbar)\sin(\pi/N)$, which raises the root by the fraction $\pi^2/(6N^2)\approx10^{-4}$, or 0.02 K.

## What must hold beyond the parabola

A stationary path obeys $m\ddot x=V'(x)$, which is ordinary motion in the inverted potential $-V$. For the stretched path to grow continuously from the saddle below $T_c$, a finite orbit must fit a period longer than $2\pi/\omega_b$. This depends on the next term of the potential.

Take a symmetric saddle, with $y$ the displacement in some unit of length $\ell$:

$$\frac{V}{m\omega_b^2\ell^2}=\text{const}-\frac{y^2}2-\frac{g\,y^4}4,\qquad \ddot y=-\omega_b^2(y+gy^3).$$

Insert $y=A\cos\Omega\tau$ and use $\cos^3\theta=\tfrac34\cos\theta+\tfrac14\cos3\theta$. Matching the terms in $\cos\Omega\tau$ gives

$$\Omega^2=\omega_b^2\left(1+\tfrac34gA^2\right),\qquad \Omega\simeq\omega_b\left(1+\tfrac38gA^2\right).$$

The neglected third harmonic changes $\Omega$ at the next order in $gA^2$. For $A=0.5$ and $g=\mp0.1$ the formula gives $\Omega/\omega_b=0.9906$ and $1.0094$; direct quadrature of the period gives 0.99057 and 1.00932.

If $g<0$, the period grows with amplitude and the small orbits appear below $T_c$. If $g>0$, the period shrinks and such orbits exist already above $T_c$. The resting path still becomes unstable at $T_c$, but that temperature no longer marks where a tunnelling path first appears. The simple criterion therefore needs a barrier that softens away from its top. A negative $g$ secures this only near the top. The period must also keep growing at larger amplitude; if steep flanks make it shrink again, the dominant energy can jump down the barrier, even above $T_c$.

## A complete barrier

A barrier of this kind is

$$V(x)=\frac{V_0}{\cosh^2(x/a)},\qquad a=\sqrt{\frac{2V_0}{m\omega_b^2}} .$$

The choice of $a$ follows from the expansion $V\simeq V_0-V_0x^2/a^2$. With $y=x/a$ and $\varepsilon=E/V_0$,

$$W=2a\sqrt{2mV_0}\,I(\varepsilon),\qquad I(\varepsilon)=\int_{-y_t}^{y_t}\sqrt{\operatorname{sech}^2y-\varepsilon}\;dy,$$

and $a\sqrt{2mV_0}=2V_0/\omega_b$. To find $I$, differentiate it. The moving limits contribute nothing, because the integrand vanishes there. With $u=\sinh y$, so that $\operatorname{sech}^2y=1/(1+u^2)$ and $dy=du/\sqrt{1+u^2}$,

$$\frac{dI}{d\varepsilon}=-\frac12\int\frac{dy}{\sqrt{\operatorname{sech}^2y-\varepsilon}}=-\frac12\int\frac{du}{\sqrt{1-\varepsilon-\varepsilon u^2}}=-\frac{\pi}{2\sqrt\varepsilon}.$$

Since $I(1)=0$, integration gives $I=\pi(1-\sqrt\varepsilon)$. Thus

$$\frac W\hbar=\frac{4\pi V_0}{\hbar\omega_b}\left(1-\sqrt{\frac E{V_0}}\right)=\frac{2V_0}{k_BT_c}\left(1-\sqrt{\frac E{V_0}}\right).$$

The orbit period is $-dW/dE=(2\pi/\omega_b)\sqrt{V_0/E}$. It grows as the energy falls, as required.

The logarithm of the thermal weight is now $\Phi=-E/k_BT-W/\hbar$, with

$$\Phi'(E)=-\frac1{k_BT}+\frac1{k_BT_c}\sqrt{\frac{V_0}{E}}=0\quad\Rightarrow\quad E^*=V_0\left(\frac T{T_c}\right)^2 .$$

The second derivative is negative, so this is a maximum. It lies below the top if $T<T_c$. Above $T_c$ there is no stationary point under the barrier, and the weight rises all the way to the top. In this model, deep tunnelling means that the dominant energy moves down the barrier as $T^2$.

Substituting $E^*$ gives

$$\Phi(E^*)=-\frac{V_0}{k_BT_c}\left(2-\frac T{T_c}\right).$$

As $T\to0$ this tends to the finite value $-2V_0/k_BT_c$. The exponential part of the flux thus keeps a finite value, whereas the classical factor $e^{-V_0/k_BT}$ vanishes. The approach is slow, because $\Phi(E^*)$ is linear in $T$: its logarithmic slope $T\,d\Phi/dT=(V_0/k_BT_c)(T/T_c)$ is still 8.5 at 77 K for the numbers used below. The flux itself does not level off in this model: the width of the peak also shrinks on cooling, as $T^{3/2}$.

## Numbers for a proton hop in SiO$_2$

Take a barrier of 0.50 eV and the given frequency. For hydrogen $a=0.0519$ nm. Let $\kappa$ be the thermal flux divided by the classical flux over the same barrier. The values below use transmission from direct integration of the Schrödinger equation; "peak" is the energy of greatest weight for H.

| $T$ (K) | Peak (eV) | H flux below top | $\kappa_H$ | $\kappa_D$ |
|---:|---:|---:|---:|---:|
| 400 | 0.493 | 57.1 % | 1.82 | 1.34 |
| 300 | 0.477 | 75.7 % | 3.06 | 1.70 |
| 229.0 | 0.444 | 91.8 % | 8.66 | 2.62 |
| 114.5 | 0.125 | 100.0 % | $4.42\times10^6$ | $1.48\times10^3$ |
| 77 | 0.057 | 100.0 % | $2.98\times10^{15}$ | $1.59\times10^{10}$ |

At $T_c/2$ the formula gives $E^*=0.50/4=0.125$ eV, which agrees with the computed peak. At 300 and 400 K the peak stays near the top, contrary to the tempting solution.

The table also shows what $T_c$ does not mean. It is not the onset of tunnelling: three quarters of the hydrogen flux already passes below the top at 300 K. Nor does the flux jump or diverge at $T_c$. At that temperature the semiclassical weight, relative to its value at the top, is

$$\exp\left[-\frac{V_0}{k_BT_c}\left(1-\sqrt{E/V_0}\right)^2\right],$$

which is broad. It falls to $1/e$ when $1-\sqrt{E/V_0}=\sqrt{0.01973/0.50}=0.199$, or $E=0.32$ eV. The true peak lies at 0.444 eV rather than at the top. This is consistent with a failure of $e^{-W/\hbar}$ near the top, where it reaches one while the true transmission is still smaller.

The large value of $\kappa_H$ at $T_c/2$ can be checked by hand. Relative to the classical factor, the exponent at the peak is

$$\frac{V_0}{k_BT}+\Phi(E^*)=\frac{V_0}{k_BT}\left(1-\frac T{T_c}\right)^2=\frac{50.7}{4}=12.67 .$$

The curvature at the peak is $\Phi''=-1/\sigma^2$, with

$$\sigma^2=2k_BT_cV_0\left(\frac T{T_c}\right)^3=0.00247\ \mathrm{eV^2},\qquad \sigma=0.0497\ \mathrm{eV}.$$

A Gaussian integral over energy, divided by the classical width $k_BT=0.00987$ eV, gives

$$\kappa_H\simeq\frac{\sqrt{2\pi}\,\sigma}{k_BT}\,e^{12.67}\approx12.6\times3.2\times10^5\approx4.0\times10^6 .$$

The computed value is about 10 % larger than this estimate. That is the size expected from the neglected semiclassical correction: for $0.2<E/V_0<0.6$, the computed $\ln P$ differs from $-W/\hbar$ by up to 0.097.

**Deuterium.** On the same potential surface $\omega_b\propto m^{-1/2}$ if hydrogen alone moves. The mass ratio 1.9985 gives

$$T_{c,D}=\frac{228.99\ \mathrm K}{\sqrt{1.9985}}=161.98\ \mathrm K .$$

Between 162 and 229 K, hydrogen is below its crossover and deuterium above its own. The ratio $\kappa_H/\kappa_D$ rises from 1.80 at 300 K to $2.98\times10^3$ at 114.5 K. It is a tunnelling factor at fixed barrier height, not the full isotope effect, since zero-point differences are left out.

## The real oxide

The parameters represent, roughly, a proton moving between bridging oxygens near a silicon interface; 0.50 eV is a round value of typical order, and amorphous sites differ. A device at 300 to 400 K lies above the calculated $T_c$, while one cooled to 77 K lies below it. A change of $100\ \mathrm{cm^{-1}}$ in the saddle frequency moves $T_c$ by 22.9 K, so one sharp temperature cannot describe all sites. A field of 5 MV/cm acting on a unit charge, without local-field enhancement, shifts it by only $-0.31$ K in this barrier. The shift is this small because the barrier is symmetric, so that it is of second order in the field; at an asymmetric site it gains a term linear in the field, can have either sign and can reach a few kelvin.

Lattice motion can matter more. Suppose $-m\omega_b^2$ is the curvature of the energy found by letting the lattice relax fully at each fixed position of the proton, with $m$ the mass of hydrogen alone. During a real crossing the lattice lags behind; let this lag act as a friction $\gamma$ without memory. A harmonic lattice and the proton together form one larger harmonic saddle, and its single unstable normal mode takes the place of $x$. The classical growth $e^{\lambda t}$ of that mode obeys $\lambda^2+\gamma\lambda-\omega_b^2=0$, so that

$$\lambda=\sqrt{\omega_b^2+\gamma^2/4}-\gamma/2 .$$

For an assumed $\gamma=0.2\,\omega_b$, $\lambda=0.905\,\omega_b$ and $T_c$ falls to 207.2 K. Diagonalizing a saddle coupled to 400 explicit oscillators gives the same value. Friction without memory assumes a lattice that responds much faster than the unstable mode. The vibrations of the oxide are not that fast, so this value illustrates the effect and is not an estimate for SiO$_2$. If the quoted $1000\ \mathrm{cm^{-1}}$ already comes from the Hessian of all moving atoms, harmonic lattice coupling is included and must not be subtracted again.

Oxygen recoil also weakens the isotope shift. In a linear O–H–O chain whose hydrogen moves against two otherwise free oxygens, the mass $m$ is replaced by $\mu$, with $1/\mu=1/m+1/(2m_O)$. Holding the hydrogen value at 229 K, deuterium then has $T_c=164.4$ K instead of 162.0 K.

The model's low-temperature fluxes must not be read as hopping rates. Its reactants move freely towards the barrier, whereas a real proton is bound. An O–H stretch of roughly $3700\ \mathrm{cm^{-1}}$ has a zero-point energy of 0.229 eV, well above the dominant energies of 0.125 and 0.057 eV found at the two lowest temperatures. If that stretch leads into the hop, those incident energies are not available. A rate then requires the bound levels and the zero-point energies of all modes at both the well and the saddle. The value of $T_c$ needs only the unstable frequency. Its meaning as a crossover requires more: the orbit period must grow all the way down the barrier, and the reactant levels must lie closer together than the width of the thermal weight (about $0.50-0.32=0.18$ eV at $T_c$ in the model above, far more than $k_BT_c$), so that the dominant energy can move gradually down the barrier. In the harmonic approximation a stretch of $3700\ \mathrm{cm^{-1}}$ has levels 0.459 eV apart, and only the lowest lies below a 0.50 eV barrier; anharmonicity can bring the next one down to about the top. A well this stiff under so soft a top also need not give a barrier that softens. If that stretch leads into the hop, tunnelling from this one level may take over at a temperature well away from $T_c$. The remaining computed values are in the numerical output.

## Table of computed values

```
Imaginary wavenumber (input): 1000 cm^-1
Angular frequency w_b: 1.8837e+14 rad/s
Barrier quantum hbar*w_b: 0.1240 eV
Crossover temperature T_c, H: 228.99 K
T_c from discretized path, H: 229.01 K
Thermal energy k_B*T_c: 0.01973 eV
T_c for D, same surface: 161.98 K
T_c from discretized path, D: 162.00 K
Mass ratio D/H: 1.9985
Barrier height (input, rough): 0.50 eV
Barrier length a: 0.0519 nm
Ratio s = 2*V0/(hbar*w_b), H: 8.066
Largest gap |ln P + W/hbar|, 0.2<E/V0<0.6: 0.097
Orbit frequency/w_b, g=-0.1, A=0.5: 0.99057
Orbit frequency/w_b, g=+0.1, A=0.5: 1.00932
T = 400.0 K: E* formula V0*min(1,(T/T_c)^2) = 0.500 eV
  H flux peak 0.493 eV, share below top 57.1 %
  kappa H 1.82, kappa D 1.34, ratio 1.36
T = 300.0 K: E* formula V0*min(1,(T/T_c)^2) = 0.500 eV
  H flux peak 0.477 eV, share below top 75.7 %
  kappa H 3.06, kappa D 1.7, ratio 1.8
T = 229.0 K: E* formula V0*min(1,(T/T_c)^2) = 0.500 eV
  H flux peak 0.444 eV, share below top 91.8 %
  kappa H 8.66, kappa D 2.62, ratio 3.31
T = 114.5 K: E* formula V0*min(1,(T/T_c)^2) = 0.125 eV
  H flux peak 0.125 eV, share below top 100.0 %
  kappa H 4.42e+06, kappa D 1.48e+03, ratio 2.98e+03
T = 77.0 K: E* formula V0*min(1,(T/T_c)^2) = 0.057 eV
  H flux peak 0.057 eV, share below top 100.0 %
  kappa H 2.98e+15, kappa D 1.59e+10, ratio 1.87e+05
Damping gamma/w_b (input, rough): 0.20
T_c with damping, formula: 207.2 K
T_c with damping, explicit bath: 207.2 K
T_c for D with oxygen recoil: 164.4 K
Oxide field (input): 5.0 MV/cm
Shift of T_c by the field: -0.31 K
Shift of T_c per 100 cm^-1: 22.9 K
Zero-point energy of 3700 cm^-1 stretch: 0.229 eV
```
